# The squared order-parameter law for half-half semiconductor alloys

## Result and conventions

Consider an alloy in which atoms A and B share the $N$ equivalent sites of one sublattice in equal numbers. An example is a III–V compound whose two metals share the cation sites. Let $P(\eta)$ be the mean of a property per site at long-range order parameter $\eta$. If the property contains no terms beyond pairs, and the sites are occupied independently, then

$$P(\eta)=P(0)+\eta^2\,[P(1)-P(0)]. \tag{1}$$

Here $P(0)$ belongs to the random alloy and $P(1)$ to the fully ordered structure, both at half-half composition.

Mark the occupant of site $i$ by $S_i=+1$ for B and $S_i=-1$ for A. The ordered structure is a fixed pattern $s_i=\pm1$ with equally many sites of each sign, so that

$$\sum_i s_i=0. \tag{2}$$

The sites with $s_i=+1$ form the B-rich sublattice of the ordered structure, and the others form the A-rich one. At partial order, B occupies a site with probability

$$p_i=\frac{1+\eta s_i}{2},\qquad 0\le\eta\le1. \tag{3}$$

For $\eta=0.5$ the B fractions on the two sublattices are 0.75 and 0.25. Their average is one half for every $\eta$, so changing the order does not change the composition.

The property of one particular arrangement is taken to be

$$P[S]=J_0+\frac{J_1}{N}\sum_i S_i+\frac{1}{2N}\sum_{i\ne j}J_{ij}S_iS_j . \tag{4}$$

The factor $1/2$ compensates for counting each pair twice. The coefficients $J_{ij}=J_{ji}$ depend on the separation of the two sites and not on $\eta$. The lattice is periodic or so large that its surface is negligible. Equation (4) is an assumption about the property, and its adequacy for a band gap is examined below.

## Derivation

The mean of $S_i$ follows from (3):

$$\langle S_i\rangle=(+1)\,p_i+(-1)(1-p_i)=2p_i-1=\eta s_i . \tag{5}$$

By (2), the point term in (4) averages to

$$\frac{J_1}{N}\sum_i\langle S_i\rangle=\frac{J_1\eta}{N}\sum_i s_i=0. \tag{6}$$

This step needs equivalent sites. If the point coefficient were a site-dependent $h_i$, the mean would contain $(\eta/N)\sum_i h_is_i$. That term is linear in $\eta$ and vanishes only if the $h_i$ have equal averages on the two sublattices.

For two different sites, independence means that the mean of the product is the product of the means:

$$\langle S_iS_j\rangle=\langle S_i\rangle\langle S_j\rangle=\eta^2s_is_j,\qquad i\ne j. \tag{7}$$

The restriction $i\ne j$ matters because $S_i^2=1$ whatever the order. Such a term would be a constant and belongs in $J_0$. Averaging (4) with (6) and (7) gives

$$P(\eta)=J_0+\eta^2D,\qquad D=\frac{1}{2N}\sum_{i\ne j}J_{ij}s_is_j. \tag{8}$$

Setting $\eta=0$ gives $J_0=P(0)$. Setting $\eta=1$ gives $D=P(1)-P(0)$. Substituting both into (8) yields (1). The square thus counts the two sites of a pair, each of which contributes one factor of $\eta$.

Near the random alloy the property is flat, since $dP/d\eta=2\eta D$ vanishes at $\eta=0$. Near full order, with $\eta=1-\epsilon$ and small $\epsilon$, the shift is $(1-2\epsilon+\epsilon^2)D$, so a small loss of order costs twice its own fraction of the full change.

An explicit sum tests the law without using (7). A periodic fcc cell of 16 sites has $2^{16}=65536$ arrangements. With randomly drawn pair coefficients and alternating (111) planes as the pattern, the random mean is 1.900000 eV and the ordered value is 1.960007 eV. Weighting every arrangement by its probability at $\eta=0.5$ gives 1.915002 eV. The law gives the same number, $1.900000+0.25\times0.060007=1.915002$ eV.

## Mean value and individual samples

Equation (1) concerns a mean over arrangements. At $\eta=0$ the spread about it can be found directly. The products $S_i$ and $S_iS_j$ then have zero mean and unit square, and two different products are uncorrelated because at least one spin is left unpaired when they are multiplied. Writing the pair sum over $i<j$ removes the factor $1/2$, and the variance is

$$\operatorname{Var}P=\frac{J_1^2}{N}+\frac{1}{N^2}\sum_{i<j}J_{ij}^2. \tag{9}$$

For pairs of finite range the last sum grows as $N$, so the variance falls as $1/N$. The same scaling holds at other $\eta<1$, because two pair terms are correlated only if they share a site, and each pair shares a site with a bounded number of others. At $\eta=1$ the variance is zero.

In the 16-site cell the root-mean-square scatter is 0.108 eV, larger than the full ordering change of 0.060 eV. Part of this comes from cells whose composition is not half-half, but the half-half cells alone still scatter by 0.081 eV. One small random cell therefore cannot stand for the random alloy in this model. A large sample avoids this problem, and so does an average over many cells whose composition is left free. Cells held at half-half have $\langle S_iS_j\rangle=-1/(N-1)$ for $i\ne j$, so their average is offset from $P(0)$. In the 16-site cell it is 1.9135 eV instead of 1.9000 eV. A small cell can also serve if it is chosen so that its composition and its pair correlations match those of the random alloy over the whole range of the $J_{ij}$.

## Composition away from one half

Suppose the mean occupation acquires a uniform offset $m=2x-1$, where $x$ is the B fraction. Then $\langle S_i\rangle=m+\eta s_i$, and for $i\ne j$

$$\langle S_iS_j\rangle=m^2+m\eta(s_i+s_j)+\eta^2s_is_j. \tag{10}$$

By translation symmetry $\sum_{j\ne i}J_{ij}$ has the same value $K$ for every $i$. The cross term in the pair sum is therefore

$$\frac{m\eta}{2N}\sum_{i\ne j}J_{ij}(s_i+s_j)=\frac{m\eta K}{N}\sum_i s_i=0. \tag{11}$$

The point term contributes $J_1m$, which does not depend on $\eta$. At fixed composition the ordering shift is still $\eta^2D$, with the same half-half $D$, provided the coefficients do not change with composition. Since each $|\langle S_i\rangle|$ is at most 1, the order parameter is limited to $\eta\le1-|m|$, and the largest shift is $(1-|m|)^2D$.

## Which pairs contribute

For alternating (111) planes on an fcc sublattice, write the separation of two sites as $(a/2)(n_1,n_2,n_3)$, with $a$ the cubic lattice constant and $n_1+n_2+n_3$ even. The sites lie $(n_1+n_2+n_3)/2$ planes apart, so

$$s_is_j=(-1)^{(n_1+n_2+n_3)/2}. \tag{12}$$

Of the 12 nearest neighbours, six lie in the same plane and six in adjacent planes, and their signs sum to zero. The six second neighbours, of type $(2,0,0)$, all lie in adjacent planes and sum to $-6$. The 24 third neighbours sum to zero, and the 12 fourth neighbours sum to $+12$. If each shell $n$ has a single coefficient $K_n$, and the interaction ends at the fourth shell, (8) becomes

$$D=\tfrac12(-6K_2+12K_4)=-3K_2+6K_4. \tag{13}$$

The nearest shell drops out of the ordering shift for this pattern, however large its coefficient. It can still matter when occupations are correlated, because the correlations need not cancel within the shell.

## Correlations and ordered regions

Let the site means remain $\eta s_i$ but drop independence. Each pair average becomes $\eta^2s_is_j+C_{ij}$, where $C_{ij}=\langle S_iS_j\rangle-\langle S_i\rangle\langle S_j\rangle$ is the covariance. Hence

$$P=P(0)+\eta^2D+\frac{1}{2N}\sum_{i\ne j}J_{ij}C_{ij}, \tag{14}$$

where $P(0)$ still denotes the uncorrelated random alloy. Long-range order alone no longer fixes the property. For one set of correlated occupations of the 16-site cell, with $\eta=0.485$, the last term is 0.0081 eV. The squared law alone gives $0.485^2\times0.060=0.0141$ eV, so the correction is more than half of the predicted shift.

Uneven order is an important case. Suppose the sample consists of regions with different local order parameters $\eta_r$, each much larger than the range of the pairs. Neglecting the boundaries, (1) applies in each region, and the volume average is

$$P-P(0)=D\,\overline{\eta_r^2}
=D\left[\bar\eta_r^{\,2}+\overline{(\eta_r-\bar\eta_r)^2}\right]. \tag{15}$$

The mean square enters, not the square of the mean. If a fraction $f$ is fully ordered and the rest is random, then $\bar\eta_r=f$ but $\overline{\eta_r^2}=f$, and the shift is $fD$ instead of $f^2D$.

Sampled chains of 400000 sites with nearest-neighbour pairs and $D=-0.4$ eV show the difference. Uniform order with $\eta=0.5$ shifts the property by $-0.100$ eV. Full order in half of the chain shifts it by $-0.200$ eV, although the average sublattice occupations are the same.

## Terms beyond pairs

For independent occupations at half-half composition, a product over three different sites averages to $\eta^3s_is_js_k$. If some lattice translation turns the pattern $s$ into $-s$, as a step of one plane does here, the translation-invariant sum of these products equals its own negative and vanishes. Four different sites give $\eta^4$, and no such cancellation applies. With pair and four-body parts $A_2$ and $A_4$,

$$P(\eta)-P(0)=A_2\eta^2+A_4\eta^4,\qquad D=A_2+A_4. \tag{16}$$

Subtracting the squared law built from the same end points gives

$$P(\eta)-P(0)-\eta^2D=A_4(\eta^4-\eta^2). \tag{17}$$

The error vanishes at both ends. As a function of $u=\eta^2$, the factor $u^2-u$ has its extremum at $u=1/2$, so the error is largest at $\eta=1/\sqrt2$, where it equals $-A_4/4$. Agreement at the random and ordered ends therefore says nothing about the law in between.

A band edge shows how such terms arise. Partial order adds to the average crystal potential a component proportional to $\eta s_i$. This component couples band states whose wavevectors differ by that of the pattern. Keep two such states, with energies 0 and $G>0$, and let their coupling be $\eta V$. Fluctuations about the average potential are neglected. For a site potential $VS_i$ in a single three-dimensional band they also lower the edge, at second order by $(1-\eta^2)V^2g$, where $g$ is the band average of the inverse energy measured from the edge. In one dimension this average diverges. The model therefore shows the effect of the average potential alone and not the full ordering shift. The fluctuation term is of order $V^2$, like the leading effect $-\eta^2V^2/G$ of the average potential, so weak coupling does not make it negligible. The net second-order coefficient of $\eta^2$ is $V^2(g-1/G)$. For nearest-neighbour hopping on the fcc lattice with this pattern, $gG\approx1.34$, and ordering then raises the edge. The two-level picture describes a net lowering only where the coupling at the pattern wavevector outweighs the fluctuation term. The energies $E$ satisfy

$$\det\begin{pmatrix}-E&\eta V\\ \eta V&G-E\end{pmatrix}
=E^2-GE-\eta^2V^2=0, \tag{18}$$

and the lower root is the shift of the band edge:

$$E(\eta)=\frac G2-\sqrt{\frac{G^2}{4}+\eta^2V^2}. \tag{19}$$

For $\eta V\ll G$, expansion of the root gives

$$E(\eta)=-\frac{\eta^2V^2}{G}+\frac{\eta^4V^4}{G^3}-\cdots . \tag{20}$$

The first term follows the squared law and the second has the $\eta^4$ dependence of a four-body term. Their coefficients are not the $A_2$ and $A_4$ of the disordered alloy, which also contain fluctuation contributions. The binomial series converges for $4\eta^2V^2/G^2<1$, that is, for $\eta<G/(2V)$ with $V>0$. In the opposite limit, $\eta V\gg G$, (19) approaches $G/2-\eta V$, which is linear in $\eta$. Pair truncation is thus a weak-coupling approximation for this band edge.

The sign of the error can be found without the series. Put $\varepsilon=-E>0$. Equation (18) becomes $\varepsilon(\varepsilon+G)=\eta^2V^2$, or

$$\frac{\varepsilon}{\eta^2}=\frac{V^2}{\varepsilon+G}. \tag{21}$$

As $\eta$ decreases from 1, $\varepsilon$ decreases and the right side grows. For equal full changes, two-level repulsion therefore lowers the edge more at partial order than the squared law does.

## Worked example: a red-emitting alloy

Take rough values in the regime of GaInP with alternating (111) cation planes: a random gap of 1.9 eV at 300 K, a full ordering change $D=-0.4$ eV, and $\eta=0.5$. The law gives

$$\Delta E_g=0.5^2\times(-0.4)=-0.100\ \text{eV},\qquad E_g=1.9-0.100=1.800\ \text{eV}. \tag{22}$$

For emission at the gap energy, the wavelength moves from 653 to 689 nm. If second-shell pairs alone carried the change, (13) would require $K_2=0.4/3=0.133$ eV.

Now let level repulsion carry the same full change, with a rough state separation $G=0.3$ eV. Setting $\varepsilon=0.4$ eV at $\eta=1$ in (21) gives $V^2=0.4\times0.7=0.28$ eV², so $V=0.529$ eV. The neglected fluctuations need not be small, at this coupling or at a weaker one. In a single fcc band with nearest-neighbour hopping, a site potential $VS_i$ and the same $V$ and $G$, the mean lowest level rises from random to ordered by 0.016 eV in cells of 216 sites and by 0.022 eV in cells of 512 sites. At $\eta=0.5$ it departs from the squared law by only about 0.002 eV, comparable with the sampling noise. The numbers that follow illustrate the average-potential model and are not an error bar for GaInP. At half order,

$$E(0.5)=0.15-\sqrt{0.0225+0.25\times0.28}=-0.154\ \text{eV}. \tag{23}$$

This differs from the squared law by $-0.054$ eV, which is 54% of the shift that the law predicts. The difference depends on the rough value of $G$. It is $-0.079$ eV for $G=0.1$ eV, $-0.036$ eV for $G=0.6$ eV and $-0.024$ eV for $G=1.0$ eV. At $\eta=0.25$ the two shifts are $-0.050$ and $-0.025$ eV, a factor of two. The series (20) diverges above $\eta=0.3/(2\times0.529)=0.283$, so at half order adding further powers of $\eta$ from that series would not repair the law.

The discrepancy also affects the reverse use, in which $\eta$ is inferred from a measured gap. A shift of $-0.100$ eV means $\eta=\sqrt{0.100/0.4}=0.50$ by the law. With repulsion, $\eta^2=0.100\times0.400/0.28=0.143$ and $\eta=0.378$. If the repulsion model held, the law would overestimate the order parameter by about 32% of its value in that model.

Several other omitted effects are smaller for these inputs:

- A residual second-shell covariance of $-0.05$ adds $\tfrac12\times6\times0.133\times(-0.05)=-0.020$ eV, if that shell alone acts.
- An error of 0.01 in the Ga fraction moves the gap by 0.014 eV, for a rough slope of 1.4 eV per unit fraction and without strain.
- Heating by 50 K moves the gap by $-0.020$ eV, for a rough slope of $-4\times10^{-4}$ eV/K. This cancels from the ordering shift if random and ordered material have the same slope and are compared at the same temperature.
- Confinement in an ordered domain of width $L=50$ nm raises the electron energy by $\pi^2/(2m^*L^2)$ in atomic units. For hard walls in one direction and a rough mass $m^*=0.1$, this is 0.0015 eV.

An unrecognized gap error $\delta$ changes the inferred order parameter by about $|\delta|/(2\eta|D|)$, from the derivative of (1). For 0.020 eV at $\eta=0.5$ this is $0.020/0.4=0.05$. The estimate fails near $\eta=0$, where the gap is flat: a spurious shift of $-0.020$ eV in a random sample would be read as $\eta=\sqrt{0.020/0.4}=0.22$.

Real GaInP layers grown on GaAs have a composition close to half-half and can order spontaneously during growth, usually only in part. The random gap and the partial order chosen here are typical in size. The full change is less certain, because it refers to a fully ordered crystal and is usually reached by calculation or extrapolation. An error of 0.1 eV in it would move the predicted shift at $\eta=0.5$ by 0.025 eV. Real layers can also contain domains and uneven order. Equation (15) then gives the volume average of the local gaps, whereas emission can favour the regions of lowest gap. The sampled chains, with the same $D$ and the same mean order, show that uneven order can change the average shift by 0.1 eV. If the order is uniform, and within the two-level model with $G=0.3$ eV, the neglect of terms beyond pairs is the largest of the effects sized here, at about 0.05 eV. That figure illustrates a possible size and is not a bound. It assigns the whole gap change to two conduction states, leaves out changes in the valence band, and neglects potential fluctuations, which can matter as much as the ordering itself. Even with uniform order, an error comparable with half the ordering shift therefore cannot be excluded for the predicted gap of 1.80 eV. The numerical output lists the main inputs and results of this example.

## Computed values

```
Explicit sum over a periodic fcc cell
sites: 16; occupations: 65536
random value: 1.900000 eV
ordered value: 1.960007 eV
summed value at eta 0.5: 1.915002 eV
rule at eta 0.5: 1.915002 eV
largest error of rule, three eta: 1.4e-15 eV
rms scatter of random 16-site cells: 0.1083 eV
correlated cell, eta: 0.4847
correlated cell, extra shift: 0.008083 eV
Example inputs (rough, GaInP regime)
random gap at 300 K: 1.9 eV
full ordering change: -0.4 eV
order parameter: 0.50
B fraction on B-rich sublattice: 0.75
B fraction on A-rich sublattice: 0.25
Example results
gap shift by rule: -0.100 eV
partly ordered gap: 1.800 eV
wavelength, random: 653 nm
wavelength, partly ordered: 689 nm
fcc shell sizes 1-4: [12, 6, 24, 12]
fcc shell pattern sums 1-4: [0.0, -6.0, 0.0, 12.0]
second-shell pair coefficient, if alone: 0.1333 eV
sampled chain, uniform order: -0.100 eV
sampled chain, half in ordered region: -0.200 eV
Level repulsion carrying the same full change
state separation (rough): 0.3 eV
coupling at full order: 0.529 eV
series converges for eta below: 0.283
eta 0.25: rule -0.025 eV, repulsion -0.050 eV
eta 0.50: rule -0.100 eV, repulsion -0.154 eV
eta 0.75: rule -0.225 eV, repulsion -0.274 eV
eta 1.00: rule -0.400 eV, repulsion -0.400 eV
repulsion minus rule at example eta: -0.054 eV
eta inferred from example shift: 0.378
Other neglected effects
second-shell covariance: -0.05
shift from this covariance: -0.020 eV
gap slope with Ga fraction (rough): 1.4 eV
Ga fraction error: 0.01
shift from Ga fraction error: 0.014 eV
thermal gap slope (rough): -4.0e-04 eV/K
heating in use: 50 K
shift from heating: -0.020 eV
domain width (rough): 50 nm
electron mass ratio (rough): 0.1
hard-wall confinement energy: 0.0015 eV
```
